Dear colleague,

An absorption edge that falls off exponentially costs open-circuit voltage even when every recombination event emits a photon. The eight problems below derive that cost, show what its divergence at $E_U=kT$ means, and apply it to a model thin film with the band gap of GaAs.

The premises are these. A planar film of thickness $d$ is held at temperature $T$. Its absorption coefficient is
\begin{equation}
\alpha(E)=\alpha_0\,e^{(E-E_g)/E_U}
\label{alpha}
\end{equation}
for every photon energy $E$, where $E_U$ is the Urbach energy and $\alpha_0$ is the value at the gap $E_g$. The absorptance is
\begin{equation}
a(E)=1-e^{-\alpha(E)d},
\label{absorptance}
\end{equation}
taken equal for all directions of the front hemisphere and independent of voltage. The model counts the light exchanged through the front face. Recombination is radiative, and the quasi-Fermi levels are split uniformly by $qV$, with $q>0$ the elementary charge. I write $s=E_U/kT$ throughout.

\section*{Problem 1. From emission to voltage}

Express the radiative saturation current density $J_0$ through $a(E)$. Then find how much the open-circuit voltage differs between two cells that carry the same photocurrent density $J_L$.

\textbf{Solution.} A black surface at temperature $T$ emits into a hemisphere, per unit area, time and photon energy, the flux
\begin{equation}
\phi(E)=\frac{2\pi}{h^3c^2}\,\frac{E^2}{e^{E/kT}-1}.
\label{planck}
\end{equation}
By Kirchhoff's law the film emits $a\phi$ in equilibrium. Under a voltage $V$ the generalised Planck law replaces $E$ by $E-qV$ in the exponent. Where $E-qV\gg kT$, the emission is therefore $a\phi\,e^{qV/kT}$. This condition must hold at the photon energies that carry the emission.

The film also absorbs the thermal flux $a\phi$ from its surroundings. The difference between emission and absorption, multiplied by $q$, is the recombination current. Subtracting the photocurrent gives
\begin{equation}
J=J_0\left(e^{qV/kT}-1\right)-J_L,\qquad J_0=q\int_0^\infty a(E)\,\phi(E)\,dE .
\label{diode}
\end{equation}
Setting $J=0$ gives $V_{oc}=(kT/q)\ln(J_L/J_0+1)$. For $J_L\gg J_0$ the added 1 drops out. Two cells A and B with the same $J_L$ and $T$ then differ by
\begin{equation}
V_{oc}^{A}-V_{oc}^{B}=-\frac{kT}{q}\ln\frac{J_0^{A}}{J_0^{B}} .
\label{dv}
\end{equation}
A larger saturation current means a lower voltage.

\section*{Problem 2. The reference cell with a sharp edge}

Let $a$ jump from 0 to 1 at an energy $E_1\gg kT$. Find its saturation current density $J_s(E_1)$.

\textbf{Solution.} Since $e^{E/kT}\gg1$ for all $E\ge E_1$, the Planck denominator becomes $e^{E/kT}$. Two integrations by parts give
\begin{equation}
\int_{E_1}^\infty E^2e^{-E/kT}dE
=kT\,P(E_1)\,e^{-E_1/kT},
\end{equation}
with the polynomial
\begin{equation}
P(E_1)=E_1^2+2E_1kT+2(kT)^2 .
\end{equation}
Hence
\begin{equation}
J_s(E_1)=\frac{2\pi q\,kT}{h^3c^2}\,P(E_1)\,e^{-E_1/kT}.
\label{step}
\end{equation}
If you hold the factor $E^2$ at its edge value $E_1^2$, the polynomial reduces to its first term, $E_1^2$. I call this the frozen weight. Problems 4 to 6 use it in both the numerator and the denominator of a ratio, and Problem 7 restores the energy dependence.

\section*{Problem 3. Where is the edge of an Urbach film?}

Show that $\alpha_0$, $d$ and $E_g$ enter the absorptance through a single energy $E^*$.

\textbf{Solution.} Write the optical thickness as one exponential:
\begin{equation}
\alpha d=e^{\ln(\alpha_0d)+(E-E_g)/E_U}=e^{(E-E^*)/E_U},
\end{equation}
where
\begin{equation}
E^*=E_g-E_U\ln(\alpha_0d).
\label{estar}
\end{equation}
The absorptance then reads
\begin{equation}
a(E)=1-\exp\left[-e^{(E-E^*)/E_U}\right].
\label{ascaled}
\end{equation}
At $E=E^*$ the optical thickness is 1, so $a=1-1/e$, which is 0.632. Well above $E^*$ the absorptance tends to 1. Well below it, $a$ tends to $e^{(E-E^*)/E_U}$.

Changing the thickness moves this curve along the energy axis without changing its shape. A doubling of $d$ lowers $E^*$ by $E_U\ln2$. For $\alpha_0d>1$ the edge lies below $E_g$, and for $\alpha_0d<1$ it lies above. The natural reference for the film is thus a sharp edge at $E^*$.

\section*{Problem 4. The gamma function}

With the frozen weight, find the ratio of the film's $J_0$ to that of a sharp edge at $E^*$, for $0<s<1$.

\textbf{Solution.} Use the Boltzmann form of $\phi$ and extend the lower energy limit to $-\infty$. Problem 6 gives the share of the integral that this extension adds. Substitute $t=e^{(E-E^*)/E_U}$, so that
\begin{equation}
dE=E_U\frac{dt}{t},\qquad e^{-E/kT}=e^{-E^*/kT}\,t^{-s}.
\end{equation}
The integral becomes
\begin{equation}
\int_{-\infty}^{\infty}a\,e^{-E/kT}dE
=E_U\,e^{-E^*/kT}\int_0^\infty(1-e^{-t})\,t^{-s-1}dt .
\end{equation}
Integrate by parts, differentiating $1-e^{-t}$:
\begin{equation}
\int_0^\infty(1-e^{-t})\,t^{-s-1}dt
=\left[-\frac{(1-e^{-t})\,t^{-s}}{s}\right]_0^\infty+\frac1s\int_0^\infty e^{-t}t^{-s}dt .
\end{equation}
At the upper limit the bracket vanishes because $s>0$. At the lower limit it behaves as $t^{1-s}$ and vanishes because $s<1$. The remaining integral is Euler's integral for $\Gamma(1-s)$.

Since $E_U/s=kT$, the film gives $kT\,e^{-E^*/kT}\,\Gamma(1-s)$. The sharp edge gives $kT\,e^{-E^*/kT}$. Their ratio is
\begin{equation}
\frac{J_0}{J_s(E^*)}=\Gamma\left(1-\frac{E_U}{kT}\right),
\label{gammaratio}
\end{equation}
and Eq.~\eqref{dv} turns it into a voltage:
\begin{equation}
\Delta V_{oc}=-\frac{kT}{q}\ln\Gamma\left(1-\frac{E_U}{kT}\right).
\label{main}
\end{equation}
Thickness and $\alpha_0$ have dropped out of this difference. They act through $E^*$.

\section*{Problem 5. Sign and limits of the loss}

Show that Eq.~\eqref{main} is a loss for every $0<s<1$. Find its form for small $s$ and for $s\to1$.

\textbf{Solution.} The Taylor series of the logarithm of the gamma function about 1 is
\begin{equation}
\ln\Gamma(1-s)=\gamma s+\sum_{n=2}^{\infty}\frac{\zeta(n)}{n}s^n,\qquad 0<s<1,
\label{series}
\end{equation}
where $\gamma$ is Euler's constant, 0.577, and $\zeta$ is the Riemann zeta function. Every term is positive, so $\Delta V_{oc}<0$, and the logarithm grows with $s$.

For small $s$ the first term gives
\begin{equation}
\Delta V_{oc}\simeq-\frac{\gamma E_U}{q}.
\label{small}
\end{equation}
The temperature has cancelled: to first order the loss is a fixed fraction of the Urbach energy. The next term of the series adds $-\pi^2E_U^2/(12\,q\,kT)$, which grows on cooling at fixed $E_U$.

For the other limit use $\Gamma(2-s)=(1-s)\Gamma(1-s)$. As $s\to1$ the left side tends to 1, so
\begin{equation}
\Delta V_{oc}\simeq\frac{kT}{q}\ln\left(1-\frac{E_U}{kT}\right),\qquad E_U\to kT^- .
\label{div}
\end{equation}
The current ratio has a simple pole, and the voltage expression diverges logarithmically.

\section*{Problem 6. What diverges?}

Locate the emission on the energy axis as $s$ grows. Decide whether the saturation current in Eq.~\eqref{diode} becomes infinite at $E_U=kT$.

\textbf{Solution.} With the frozen weight the emission spectrum is proportional to $(1-e^{-t})\,t^{-s}$, where $t$ is again the optical thickness. Setting the derivative of its logarithm with respect to $\ln t$ to zero gives
\begin{equation}
\frac{t_p}{e^{t_p}-1}=s,\qquad E_p=E^*+E_U\ln t_p .
\label{peak}
\end{equation}
The left side falls steadily from 1 to 0 as $t_p$ runs from 0 to infinity, so there is one peak for each $0<s<1$. It lies at $E^*$ when $s=1/(e-1)$, which is 0.582. It lies above $E^*$ for smaller $s$ and below it for larger $s$. Near $s=1$ the expansion $t/(e^t-1)=1-t/2+\dots$ gives $t_p\simeq2(1-s)$, and $E_p$ runs off towards $-\infty$.

The tail shows the reason. Far below $E^*$ the frozen spectrum follows
\begin{equation}
e^{(E-E^*)/E_U}\,e^{-E/kT}=e^{-E^*/kT}\,e^{(1-s)(E-E^*)/E_U}.
\end{equation}
Absorption falls towards low energy, while the Boltzmann factor rises. At $s=1$ the two exponentials cancel, and the frozen integral collects equal contributions from equal energy intervals all the way down.

You can bound the share $\eta$ of the frozen emission that lies below some energy $E_1$. Because $1-e^{-t}\le t$, its integral is at most $E_U\,e^{-E^*/kT}e^{(1-s)(E_1-E^*)/E_U}/(1-s)$. Division by $kT\,e^{-E^*/kT}\,\Gamma(1-s)$ yields
\begin{equation}
\eta(E_1)\le\frac{s}{\Gamma(2-s)}\,e^{(1-s)(E_1-E^*)/E_U}.
\label{share}
\end{equation}
At $E_1=0$ this bounds the share that the extended lower limit added in Problem 4. For $E^*\gg E_U/(1-s)$ it is exponentially small. As $s\to1$ that condition fails. The part of the frozen integral above $E=0$ stays finite while the total diverges, so the share at negative energies tends to 1.

Photons have positive energy, and $a<1$. The full expression for $J_0$ is therefore bounded for every $E_U$:
\begin{equation}
J_0<q\int_0^\infty\phi\,dE=\frac{4\pi\,\zeta(3)\,q\,(kT)^3}{h^3c^2}.
\label{bound}
\end{equation}
The pole comes from extending the lower limit to $-\infty$. The film's equilibrium emission stays finite at $E_U=kT$.

The voltage formula carries a further condition from Problem 1, namely $E-qV\gg kT$ where the film emits. As $E_p$ descends towards $qV_{oc}$, that premise is lost. Close to $E_U=kT$ you may compare equilibrium currents, but Eq.~\eqref{dv} no longer converts them into voltages.

\section*{Problem 7. Restoring the factor $E^2$}

Keep $E^2$ inside the integrals, with the Boltzmann form and the extended limit. Find the corrected ratio $R=J_0/J_s(E^*)$ for $0<s<1$.

\textbf{Solution.} Let $\beta=1/kT$. Problem 4 has already supplied
\begin{equation}
G(\beta)=\int_{-\infty}^{\infty}a\,e^{-\beta E}dE
=\frac{e^{-\beta E^*}}{\beta}\,\Gamma(1-\beta E_U).
\end{equation}
Each derivative with respect to $\beta$ brings down a factor $-E$, so the integral with weight $E^2$ is $G''(\beta)$. Write $G=g\,\Gamma$ with $g=e^{-\beta E^*}/\beta$. Then
\begin{equation}
g'=-kT\,(E^*+kT)\,e^{-\beta E^*},\qquad
g''=kT\,P(E^*)\,e^{-\beta E^*}.
\end{equation}
With the digamma function $\psi$ and its derivative $\psi_1$, both taken at $1-s$, the other factor obeys
\begin{equation}
\frac{d\Gamma}{d\beta}=-E_U\psi\,\Gamma,\qquad
\frac{d^2\Gamma}{d\beta^2}=E_U^2(\psi^2+\psi_1)\,\Gamma .
\end{equation}
The product rule, $G''=g''\Gamma+2g'\Gamma'+g\,\Gamma''$, is now divided by $g''$, the sharp-edge integral of Problem 2:
\begin{equation}
R=\Gamma(1-s)\left[1+\frac{2E_U\psi\,(E^*+kT)+E_U^2(\psi^2+\psi_1)}{P(E^*)}\right].
\label{rfull}
\end{equation}
For $E_U$ and $kT$ small against $E^*$ at fixed $s<1$, the bracket tends to 1 and Eq.~\eqref{gammaratio} returns.

\section*{Problem 8. A thin film with the gap of GaAs}

Take $T=$ 300 K and the compiled GaAs gap of 1.42 eV at that temperature (listed by Wing, 2021). The model film has an assumed Urbach energy of 7 meV, an assumed $\alpha_0$ of 10000 cm$^{-1}$, an assumed thickness of 2000 nm and an assumed photocurrent density of 250 A\,m$^{-2}$. Find the radiative voltage loss and the open-circuit voltage. Then compare the current ratio with the full Planck integral, also for larger Urbach energies.

\textbf{Solution.} The thermal energy is 25.9 meV, so $s=$ 0.271. The optical thickness at the gap is $\alpha_0d=$ 2.00. Equation~\eqref{estar} puts the edge at $E^*=$ 1.4151 eV, which is 4.85 meV below the gap. Equation~\eqref{peak} puts the frozen-weight emission peak 5.58 meV above $E^*$.

The gamma function gives $J_0/J_s(E^*)=$ 1.254, and hence
\begin{equation}
\Delta V_{oc}=-\frac{kT}{q}\ln\Gamma(1-s)=-\text{5.85}\ \text{mV}.
\end{equation}
The first-order estimate of Eq.~\eqref{small} is a loss of 4.04 mV. With the energy dependence of $E^2$ restored, Eq.~\eqref{rfull} gives $R=$ 1.240 and a loss of 5.57 mV.

This loss is measured from a sharp edge at $E^*$. If you prefer a sharp edge at $E_g$ as reference, the lowering of the edge counts too:
\begin{equation}
V_{oc}-V_{oc}^{\,\mathrm{sharp}}(E_g)=-\frac{kT}{q}\ln\frac{R\,J_s(E^*)}{J_s(E_g)}=-\text{10.2}\ \text{mV}.
\end{equation}
The two figures answer different questions. The first is the price of the edge's shape, and the second adds the price of its position. Both comparisons hold $J_L$ fixed.

The radiative open-circuit voltage of the model film is
\begin{equation}
V_{oc}=\frac{kT}{q}\ln\frac{J_L}{R\,J_s(E^*)}=\text{1.140}\ \text{V}.
\end{equation}
Now check the premise $E-qV\gg kT$. Insert $E_1=qV_{oc}+5kT$ into Eq.~\eqref{share}. The bound on the share of frozen emission below this energy has a decimal logarithm of -7.1, so the voltage formula is used within its conditions.

For the comparison, let $\rho$ be $J_0$ from Eq.~\eqref{diode}, with the full Planck flux and $E>0$, divided by $J_s(E^*)$. The edge $E^*$ is recalculated for each $E_U$, while the other film parameters stay fixed. The larger Urbach energies are assumed as well.

\begin{center}
\begin{tabular}{lccc}
$E_U$ (meV) & $s$ & $\Gamma(1-s)$ & $\rho$ \\
\hline
7 & 0.271 & 1.254 & 1.240 \\
20 & 0.774 & 4.03 & 3.53 \\
25.9 & 1 & diverges & 17.9 \\
\end{tabular}
\end{center}

In the first row $\rho$ agrees with $R$. In the second, the gamma function overstates the current, because the factor $E^2$ gives the low-energy tail less weight than the frozen value does. In the third row, where $E_U=kT$, the full integral remains finite, as Eq.~\eqref{bound} requires. For your film at 7 meV, the loss to quote against a sharp edge at $E^*$ is the 5.57 mV from Eq.~\eqref{rfull}.